# Spin canting and weak ferromagnetism from the Dzyaloshinskii-Moriya interaction: test program

```python
"""Canting of a two-sublattice antiferromagnet.

Energy per pair of ions, with unit vectors m1, m2 along the moments:
    E = J m1.m2 + D z.(m1 x m2) - K (m1z^2 + m2z^2),   J > 0
J: exchange, D: Dzyaloshinskii-Moriya energy, K: easy-axis anisotropy.
Result under test, with R = sqrt(J^2 + D^2):
    2K < R - J : moments perpendicular to z, each canted by
                 alpha = arctan(D/J)/2, close to D/(2J) for small D/J;
                 net moment 2 mu sin|alpha| per pair (mu: moment of one ion)
    2K > R - J : moments antiparallel along z, no net moment
"""
import numpy as np
import mpmath as mp
from scipy.optimize import minimize
from scipy.constants import physical_constants, angstrom

mp.mp.dps = 30
rng = np.random.default_rng(7)


def energy(m1, m2, J, D, K=0):
    dot = m1[0]*m2[0] + m1[1]*m2[1] + m1[2]*m2[2]
    cross_z = m1[0]*m2[1] - m1[1]*m2[0]
    return J*dot + D*cross_z - K*(m1[2]**2 + m2[2]**2)


def unit_pair(v):
    return v[:3]/np.linalg.norm(v[:3]), v[3:]/np.linalg.norm(v[3:])


def global_minimum(J, D, K=0.0):
    """Lowest energy over all directions, from many random starts."""
    best = None
    for _ in range(12):
        res = minimize(lambda v: energy(*unit_pair(v), J, D, K),
                       rng.normal(size=6), method="BFGS",
                       options={"gtol": 1e-9})
        if best is None or res.fun < best.fun:
            best = res
    return best.fun, *unit_pair(best.x)


def planar_minimum(J, D):
    """High-precision in-plane minimum: canting angle, net length, energy."""
    m2 = (mp.mpf(1), mp.mpf(0), mp.mpf(0))

    def first(phi):
        return (mp.cos(phi), mp.sin(phi), mp.mpf(0))

    def planar_energy(phi):
        return energy(first(phi), m2, J, D)

    phi = mp.findroot(lambda p: mp.diff(planar_energy, p), mp.pi)
    assert mp.diff(planar_energy, phi, 2) > 0
    m1 = first(phi)
    net = mp.sqrt((m1[0] + m2[0])**2 + (m1[1] + m2[1])**2)
    return (mp.pi - phi)/2, net, planar_energy(phi)


def lowest_mode(J, D, K):
    """Lowest eigenpair of the quadratic form E(v), v = (m1, m2).
    Since |v|^2 = 2, twice the eigenvalue bounds E from below."""
    basis = np.eye(6)

    def form(v):
        return energy(v[:3], v[3:], J, D, K)

    Q = np.array([[(form(a + b) - form(a) - form(b))/2 for b in basis]
                  for a in basis])
    values, vectors = np.linalg.eigh(Q)
    return 2*values[0], vectors[:, 0]


# Unrestricted minimisation; tolerance 1e-4 covers finite-difference gradients
z_axis = np.array([0.0, 0.0, 1.0])
for D_test in (0.5, -0.3, 2.0):
    E_min, m1, m2 = global_minimum(1.0, D_test)
    alpha = np.arctan(D_test)/2
    assert abs(E_min + np.hypot(1.0, D_test)) < 1e-8
    assert max(abs(m1[2]), abs(m2[2])) < 1e-4
    assert abs(np.linalg.norm(m1 + m2) - 2*np.sin(abs(alpha))) < 1e-4
    predicted = np.tan(alpha)*np.cross(m1 - m2, z_axis)
    assert np.allclose(m1 + m2, predicted, atol=1e-4)

# Easy-axis anisotropy just below and just above the threshold
K_threshold = (np.hypot(1.0, 0.5) - 1.0)/2
_, m1, m2 = global_minimum(1.0, 0.5, 0.8*K_threshold)
net_below = np.linalg.norm(m1 + m2)
assert abs(net_below - 2*np.sin(np.arctan(0.5)/2)) < 1e-4
_, m1, m2 = global_minimum(1.0, 0.5, 1.2*K_threshold)
net_above = np.linalg.norm(m1 + m2)
assert net_above < 1e-4 and abs(m1[2]) > 1 - 1e-4

# Lower bound for arbitrary directions and parameters
for _ in range(3000):
    a, b = unit_pair(rng.normal(size=6))
    J_r, D_r, K_r = rng.uniform(0.1, 2), rng.uniform(-2, 2), rng.uniform(0, 1)
    w = (a[2]**2 + b[2]**2)/2
    bound = -np.hypot(J_r, D_r)*(1 - w) - (J_r + 2*K_r)*w
    assert energy(a, b, J_r, D_r, K_r) >= bound - 1e-12

# Leading corrections to the small-D formulas, from the numerical minimum
x = mp.mpf("0.01")
alpha_x, net_x, _ = planar_minimum(mp.mpf(1), x)
angle_coefficient = (alpha_x - x/2)/x**3
moment_coefficient = (net_x - x)/x**3
assert abs(angle_coefficient + mp.mpf(1)/6) < 1e-3
assert abs(moment_coefficient + mp.mpf(3)/8) < 1e-3

# Worked example with round model parameters
J, D = 200.0, 0.5            # meV per pair
mu = 5.0                     # Bohr magnetons per ion
volume = 50.0                # cubic angstrom per pair
alpha, net, E_canted = planar_minimum(J, D)
gain = float(-J - E_canted)*-1 if E_canted > -J else float(-J - E_canted)
assert E_canted < -J
assert abs(alpha - mp.atan(mp.mpf(D)/J)/2) < 1e-20
assert abs(float(alpha)/(D/(2*J)) - 1) < 1e-5
assert abs(float(net)/(D/J) - 1) < 1e-5
assert abs(gain/(D**2/(2*J)) - 1) < 1e-5
K_c = gain/2
E_low, mode = lowest_mode(J, D, 0.9*K_c)
assert abs(E_low - float(E_canted)) < 1e-9
assert max(abs(mode[2]), abs(mode[5])) < 1e-6
E_high, mode = lowest_mode(J, D, 1.1*K_c)
assert abs(E_high + J + 2*1.1*K_c) < 1e-9
assert abs(mode[2] + mode[5]) < 1e-6 and abs(mode[2]) > 0.7

moment = mu*float(net)
mu_B = physical_constants["Bohr magneton"][0]
magnetisation = moment*mu_B/(volume*angstrom**3)

print(f"exchange J = {J:.1f} meV per pair")
print(f"Dzyaloshinskii-Moriya D = {D:.2f} meV per pair")
print(f"moment of one ion = {mu:.1f} mu_B")
print(f"volume per pair = {volume:.1f} cubic angstrom")
print(f"ratio D/J = {D/J:.4f}")
print(f"canting angle, minimised = {float(alpha)*1e3:.6f} mrad")
print(f"canting angle, D/(2J) = {D/(2*J)*1e3:.6f} mrad")
print(f"canting angle, minimised = {np.degrees(float(alpha)):.4f} degree")
print(f"deviation of pair from antiparallel = {2e3*float(alpha):.4f} mrad")
print(f"energy gain by canting = {gain*1e3:.4f} micro-eV per pair")
print(f"net moment = {moment:.5f} mu_B per pair")
print(f"net moment / sum of both moments = {moment/(2*mu):.5f}")
print(f"magnetisation = {magnetisation:.0f} A/m")
print(f"threshold anisotropy K_c = {K_c*1e3:.4f} micro-eV per ion")
print(f"cubic coefficient of angle at D/J=0.01: {float(angle_coefficient):.4f}")
print(f"cubic coefficient of net moment/mu: {float(moment_coefficient):.4f}")
print("D/J, angle (rad), D/(2J) (rad), excess of D/(2J) (percent):")
for ratio in (0.01, 0.1, 0.5, 1.0):
    a = float(planar_minimum(1.0, ratio)[0])
    print(f"  {ratio:.2f}  {a:.6f}  {ratio/2:.6f}  {100*(ratio/2/a - 1):.4f}")
print("anisotropy test at D/J = 0.5, net moment / mu:")
print(f"  K = 0.8 K_c: {net_below:.4f}")
print(f"  K = 1.2 K_c: {abs(net_above):.4f}")
print("every check passed")
```

Printed output:

```
exchange J = 200.0 meV per pair
Dzyaloshinskii-Moriya D = 0.50 meV per pair
moment of one ion = 5.0 mu_B
volume per pair = 50.0 cubic angstrom
ratio D/J = 0.0025
canting angle, minimised = 1.249997 mrad
canting angle, D/(2J) = 1.250000 mrad
canting angle, minimised = 0.0716 degree
deviation of pair from antiparallel = 2.5000 mrad
energy gain by canting = 0.6250 micro-eV per pair
net moment = 0.01250 mu_B per pair
net moment / sum of both moments = 0.00125
magnetisation = 2318 A/m
threshold anisotropy K_c = 0.3125 micro-eV per ion
cubic coefficient of angle at D/J=0.01: -0.1667
cubic coefficient of net moment/mu: -0.3750
D/J, angle (rad), D/(2J) (rad), excess of D/(2J) (percent):
  0.01  0.005000  0.005000  0.0033
  0.10  0.049834  0.050000  0.3324
  0.50  0.231824  0.250000  7.8405
  1.00  0.392699  0.500000  27.3240
anisotropy test at D/J = 0.5, net moment / mu:
  K = 0.8 K_c: 0.4595
  K = 1.2 K_c: 0.0000
every check passed
```
